# Effective Spin-Valley Degeneracy in Monolayer MoS2 and WSe2

## Problem

The channel of a transistor is a single layer of MoS2, conducting by electrons, or of WSe2, conducting by holes. In both materials the carriers sit near the two corners K and K' of the hexagonal Brillouin zone. Each corner offers two spin states, so there are four spin-valley states in all. Spin-orbit coupling separates them in energy by $\Delta = 3$ meV in the conduction band of MoS2 and by $\Delta = 0.46$ eV in the valence band of WSe2.

For a nondegenerate carrier gas the sheet density can be written

$$n = g_{\rm eff}\,N_1\,e^{\eta},\qquad N_1=\frac{m k_BT}{2\pi\hbar^2}.$$

Here $N_1$ is the effective density of one spin in one valley, $m$ is the effective mass, and $\eta k_BT$ is the Fermi energy measured into the band from the band edge. It is negative when the Fermi level lies in the gap.

(a) How are the four states grouped in energy?
(b) Derive $g_{\rm eff}$ and evaluate it for both materials at 300 K.
(c) At fixed density, how far does the calculated Fermi energy of MoS2 move if $g_{\rm eff}$ is replaced by 2 or by 4?

Take parabolic, isotropic bands with the same mass for all four states, thermal equilibrium and no magnetic field.

## Hints

1. Time reversal exchanges K and K' and reverses the spin. A flat monolayer of this type is also symmetric under reflection in its own plane. Ask which energy terms survive both operations.
2. Find the density of one spin in one valley first. A state whose band edge lies further away by $\Delta$ has the same formula with a shifted $\eta$.
3. Compare $\Delta$ with $k_BT$ before computing anything.
4. For part (c), the product $g_{\rm eff}e^{\eta}$ is what stays fixed.

## Solution

### (a) Two pairs

Let $\tau_z=+1$ at K and $-1$ at K', and let $s_x,s_y,s_z$ be the Pauli matrices of spin, with $z$ normal to the layer. K and K' have different lattice momentum, so a perfect crystal does not mix them. The possible terms at the band edge are therefore products of $1$ or $\tau_z$ with $1,s_x,s_y$ or $s_z$.

Time reversal changes the sign of $\tau_z$ and of every spin component. It forbids $\tau_z$ alone and a spin component alone, because each changes sign once. It permits $\tau_z s_x$, $\tau_z s_y$ and $\tau_z s_z$, which change sign twice.

Reflection in the plane leaves the valleys in place. Spin transforms as an angular momentum, so $s_z$ is kept while $s_x$ and $s_y$ change sign. This removes $\tau_z s_x$ and $\tau_z s_y$. Apart from a constant, one term remains:

$$H=E(k)+\frac{\Delta}{2}\,\tau_z s_z ,$$

where $k$ is measured from the valley centre. The sign in front of $\Delta$ decides which spin is lower at K, but does not affect the counting.

The product $\tau_z s_z$ equals $+1$ for spin up at K and spin down at K', and $-1$ for the other two states. The four states thus form two pairs separated by $\Delta$. Each pair has one state in each valley, with opposite spins. The pair closer to the gap will be called the near pair and the other the far pair. For electrons the near pair is the lower one; for holes it is the upper one.

### (b) The effective degeneracy

**One spin in one valley.** In a sample of area $A$, each allowed wave vector occupies an area $(2\pi)^2/A$ in $k$-space. The number of states per unit area inside a circle of radius $k$ is

$$\frac{\pi k^2}{(2\pi)^2}=\frac{k^2}{4\pi}.$$

With $\varepsilon=\hbar^2k^2/2m$ measured from the edge into the band, $k^2=2m\varepsilon/\hbar^2$, and this number becomes $m\varepsilon/(2\pi\hbar^2)$. Its derivative with respect to $\varepsilon$ is the density of states,

$$D=\frac{m}{2\pi\hbar^2},$$

which is constant. There is no factor 2 for spin, because one spin is being counted.

An electron state at $\varepsilon$ is filled with probability $1/(1+e^{\varepsilon/k_BT-\eta})$. For holes, write the electron energy as $E=E_v-\varepsilon$ and the Fermi level as $E_F=E_v-\eta k_BT$. The probability that the state is empty is

$$1-f=\frac{1}{1+e^{(E_F-E)/k_BT}}=\frac{1}{1+e^{\varepsilon/k_BT-\eta}} ,$$

so the same expression serves both carriers. With $x=\varepsilon/k_BT$,

$$n_1=Dk_BT\int_0^\infty\frac{dx}{1+e^{x-\eta}}
=N_1\Big[-\ln\!\big(1+e^{\eta-x}\big)\Big]_0^\infty
=N_1\ln(1+e^\eta).$$

The antiderivative is confirmed by differentiation: it gives $e^{\eta-x}/(1+e^{\eta-x})$, which is the integrand after multiplying top and bottom by $e^{x-\eta}$.

**Nondegenerate limit.** When the Fermi level lies several $k_BT$ inside the gap, $e^\eta\ll1$ and $\ln(1+e^\eta)\approx e^\eta$. Each state of the near pair then contributes $N_1e^\eta$.

**Far pair.** Its edge is further from the Fermi level by $\Delta$. Therefore $\eta$ is replaced by $\eta-\delta$, with $\delta=\Delta/k_BT$, and each of its states contributes $N_1e^{\eta-\delta}$.

**Sum.** Two states of each kind give

$$n=2N_1e^\eta+2N_1e^{\eta-\delta}=2\left(1+e^{-\delta}\right)N_1e^\eta ,$$

and comparison with the definition yields

$$\boxed{g_{\rm eff}=2\left(1+e^{-\Delta/k_BT}\right)}$$

The mass has dropped out. If $\Delta\ll k_BT$, all four states are almost equally populated and $g_{\rm eff}\to4$. If $\Delta\gg k_BT$, the far pair is almost empty and $g_{\rm eff}\to2$. The remaining factor 2 is one state in each valley, not two spins in one valley.

**Numbers at 300 K.** The thermal energy is $k_BT=25.85$ meV.

For MoS2 electrons,

$$\delta=\frac{3}{25.85}=0.116,\qquad e^{-\delta}=0.890,\qquad g_{\rm eff}=2(1+0.890)=3.78 .$$

The far pair holds the fraction $0.890/1.890=47.1\%$ of the electrons. The splitting is small against $k_BT$, so this is close to the fourfold limit.

For WSe2 holes,

$$\delta=\frac{460}{25.85}=17.8,\qquad e^{-\delta}=1.87\times10^{-8},\qquad g_{\rm eff}=2+3.7\times10^{-8}\approx2.00 .$$

**Dependence on the reference energy.** The value of $g_{\rm eff}$ belongs to the choice of the near edge as energy zero. Suppose the midpoint between the pairs were used instead. Then $\eta_m=\eta-\delta/2$, and

$$2(1+e^{-\delta})e^{\eta}=2(1+e^{-\delta})e^{\delta/2}e^{\eta_m}=4\cosh(\delta/2)\,e^{\eta_m}.$$

The prefactor is now larger than 4, although no state has been added and $n$ is unchanged. A quoted effective degeneracy needs its reference energy.

**Dependence on temperature.** With the splitting held at 3 meV, the MoS2 value is 3.27 at 77 K and 3.83 at 400 K. For WSe2 at 400 K, $g_{\rm eff}-2$ is still about $3\times10^{-6}$.

### (c) What the degeneracy does to the Fermi energy

Let a calculation use $g'$ in place of $g_{\rm eff}$, with $n$, $N_1$ and $T$ held fixed. Then $g'e^{\eta'}=g_{\rm eff}e^{\eta}$. Taking logarithms and multiplying by $k_BT$,

$$E'-E=k_BT(\eta'-\eta)=k_BT\ln\frac{g_{\rm eff}}{g'} ,$$

where $E=\eta k_BT$ is the Fermi energy measured into the band. For MoS2,

$$g'=2:\quad 25.85\,\ln(3.781/2)=+16.5\ \text{meV},$$

$$g'=4:\quad 25.85\,\ln(3.781/4)=-1.5\ \text{meV}.$$

Counting too few states pushes the calculated Fermi level towards the band, since the available states must be filled more. Treating MoS2 as fourfold costs little here; treating it as twofold costs more than half of $k_BT$.

### How far the result applies to real monolayers

The splittings are rough typical values for these monolayers, and the MoS2 value is the more delicate one because it is small. If it were 15 meV, $g_{\rm eff}$ at 300 K would fall from 3.78 to 3.12, and the shifts of part (c) would become $+11.5$ meV for $g'=2$ and $-6.4$ meV for $g'=4$, so the fourfold count would no longer be nearly harmless. The WSe2 result has no such sensitivity, since its splitting is nearly 18 times $k_BT$.

The field of a gate breaks the reflection symmetry used in part (a). At the valley centre the threefold rotation symmetry of the crystal still forbids $\tau_z s_x$ and $\tau_z s_y$, so a uniform field normal to the layer leaves the two pairs intact there. Away from the centre it allows further spin-orbit terms that grow with $k$. They are omitted here, so the formula assumes that they are small.

Other valleys have been left out. MoS2 has six Q valleys inside the Brillouin zone, at an energy above K that is uncertain and changes with strain. Take a rough Q mass of $0.8\,m_0$, a rough spin splitting of 70 meV there, and a K mass of $0.43\,m_0$, where $m_0$ is the free-electron mass. Adding their Boltzmann populations in the same way as for the far pair gives

$$\Delta g=6\,\frac{0.8}{0.43}\left[e^{-\Delta_Q/k_BT}+e^{-(\Delta_Q+70\,{\rm meV})/k_BT}\right].$$

This is 0.25 for $\Delta_Q=100$ meV but 0.005 for 200 meV. With these rough numbers, a Q valley only 100 meV above K would matter about as much as the difference between 3.78 and 4.

In WSe2 the valence band has another maximum at the zone centre, $\Gamma$. It has two spin states of equal energy. With a rough mass of $3\,m_0$ there, a rough depth of 500 meV below K and a K mass of $0.36\,m_0$, it adds $2\,(3/0.36)\,e^{-500/25.85}\approx7\times10^{-8}$. This is of the same order as the far-pair term $3.7\times10^{-8}$. Which of the two is larger cannot be decided from rough values: a depth of 520 meV would give $3\times10^{-8}$, and 450 meV would give $5\times10^{-7}$. The small excess over 2 is thus a property of the K-valley model, and for the material the useful statement is $g_{\rm eff}=2$.

Bands that are not parabolic leave $g_{\rm eff}$ unchanged if both pairs have the same density of states $D(\varepsilon)$ above their own edges and $N_1$ is computed from it. The Boltzmann population of the far pair is then

$$2\int_0^\infty D(\varepsilon)\,e^{\eta-(\varepsilon+\Delta)/k_BT}d\varepsilon
=e^{-\delta}\;2\int_0^\infty D(\varepsilon)\,e^{\eta-\varepsilon/k_BT}d\varepsilon ,$$

which is $e^{-\delta}$ times that of the near pair, whatever the shape of $D$. For $D\propto1+2\varepsilon/E_g$ with a rough gap $E_g=1.8$ eV, $N_1$ rises by 2.9% while the MoS2 degeneracy remains 3.78.

The nondegenerate assumption is a condition on the density, $n\ll g_{\rm eff}N_1$. It suits the subthreshold range of a transistor and fails near $10^{13}$ cm$^{-2}$, as the second variation shows. A device with a thick gate oxide can be switched on at much lower density: 5 V across 285 nm of SiO2 gives $3.8\times10^{11}$ cm$^{-2}$, where the Boltzmann formula overestimates the density by only 2% for MoS2 and 5% for WSe2. Band tails and traps caused by disorder are also omitted, and their effect is not estimated here.

## Variation 1: unequal masses

*The far pair has mass $m_2$ and the near pair mass $m_1$. Find $g_{\rm eff}$, keeping $N_1$ defined with $m_1$.*

The density of states is proportional to the mass, so each far state contributes $(m_2/m_1)N_1e^{\eta-\delta}$. Hence

$$g_{\rm eff}=2\left(1+\frac{m_2}{m_1}e^{-\delta}\right).$$

For MoS2 electrons take the rough masses $m_1=0.43\,m_0$ and $m_2=0.46\,m_0$:

$$g_{\rm eff}=2\left(1+\frac{0.46}{0.43}\times0.8904\right)=3.91 ,$$

about 3% above the equal-mass value. For $\delta\to0$ the formula tends to $2(1+m_2/m_1)$, which exceeds 4 when the far pair is heavier. There are still four states; the heavier ones are being counted in units of the lighter ones.

For WSe2 holes, rough masses $m_1=0.36\,m_0$ and $m_2=0.54\,m_0$ raise the far-pair term by the factor 1.5, to $5.6\times10^{-8}$. The answer remains 2.

## Variation 2: the transistor is switched on

*With equal masses again, $0.43\,m_0$ for MoS2 and $0.36\,m_0$ for WSe2, test the nondegenerate formula at $n=10^{11}$ and $10^{13}$ cm$^{-2}$ at 300 K.*

Without the Boltzmann approximation, the four states give

$$n=2N_1\left[\ln(1+e^\eta)+\ln(1+e^{\eta-\delta})\right].$$

To see when the approximation starts to fail, use $\ln(1+y)\approx y-y^2/2$ and write $b=e^{-\delta}$:

$$n\approx2N_1e^\eta(1+b)\left[1-\frac{1+b^2}{2(1+b)}\,e^\eta\right].$$

The Boltzmann formula therefore overestimates $n$ at a given Fermi energy, by a fraction of order $e^\eta/2$ while $e^\eta$ is small.

At $10^{11}$ cm$^{-2}$ the Fermi level is 115.5 meV inside the gap for MoS2 and 94.3 meV for WSe2. The overestimates are 0.5% and 1.3% of the true density, so the results of part (b) can be used.

At $10^{13}$ cm$^{-2}$ in MoS2, $N_1=2.32\times10^{12}$ cm$^{-2}$ and the full equation is solved by a Fermi energy 18.6 meV inside the band. Substitution confirms it: $\eta=18.6/25.85=0.72$ and $\eta-\delta=0.60$, so

$$n=2(2.32\times10^{12})\,(1.12+1.04)=1.0\times10^{13}\ \text{cm}^{-2}.$$

At this Fermi energy the Boltzmann formula would give 1.80 times the true density. Conversely, at this density it would place the Fermi level 3.4 meV inside the band instead of 18.6 meV. These numbers depend on the rough mass: with $0.7\,m_0$ the true Fermi level would lie at the band edge ($-0.2$ meV) and the factor would be 1.42. For WSe2 the corresponding factor is 4.70, and the true Fermi energy is 64.4 meV, where the Boltzmann formula gives 24.4 meV. WSe2 is more degenerate at the same density because it has fewer accessible states and, with these masses, a smaller $N_1$.

One can still count populated states by $2(1+n_{\rm far}/n_{\rm near})$. In MoS2 this number rises from 3.78 in the Boltzmann limit to 3.86 at $10^{13}$ cm$^{-2}$: the near pair is filling up, so the far pair takes a larger share. In WSe2 it stays at 2.00. But this count no longer turns $N_1e^\eta$ into the density, because the exponential itself has failed. At such densities the K-valley model needs the logarithms: both for MoS2, and only the first for WSe2, whose far pair holds about $10^{-7}$ of the holes at $10^{13}$ cm$^{-2}$. If the Q valleys of MoS2 lie only about 100 meV above K, their carriers must be added as well; with the rough values above they would hold about 10% of the electrons at $10^{13}$ cm$^{-2}$ and lower the Fermi energy from 18.6 to 14.3 meV. At the intermediate density $10^{12}$ cm$^{-2}$ the Boltzmann overestimates are 5.6% for MoS2 and 14% for WSe2.

## Computed results

```
temperature = 300 K, kT = 25.852 meV
MoS2 electrons: splitting = 3 meV, splitting/kT = 0.1160
  Boltzmann factor = 0.8904
  g_eff = 3.7809, g_eff - 2 = 1.78
  share of carriers in far pair = 47.1 %
  near-pair mass = 0.43 m0, N1 = 2.322e+12 cm^-2
  g_eff*N1 = 8.779e+12 cm^-2
  far-pair mass 0.46 m0: g_eff = 3.9051, g_eff - 2 = 1.91
  n = 1e+11 cm^-2: Fermi energy into band = -115.5 meV (Boltzmann -115.7)
    Boltzmann n/true n = 1.005, 2(1 + far/near) = 3.782
  n = 1e+12 cm^-2: Fermi energy into band = -54.7 meV (Boltzmann -56.2)
    Boltzmann n/true n = 1.056, 2(1 + far/near) = 3.792
  n = 1e+13 cm^-2: Fermi energy into band = 18.6 meV (Boltzmann 3.4)
    Boltzmann n/true n = 1.799, 2(1 + far/near) = 3.863
WSe2 holes: splitting = 460 meV, splitting/kT = 17.7936
  Boltzmann factor = 1.872e-08
  g_eff = 2.0000, g_eff - 2 = 3.74e-08
  share of carriers in far pair = 1.87e-06 %
  near-pair mass = 0.36 m0, N1 = 1.944e+12 cm^-2
  g_eff*N1 = 3.888e+12 cm^-2
  far-pair mass 0.54 m0: g_eff = 2.0000, g_eff - 2 = 5.62e-08
  n = 1e+11 cm^-2: Fermi energy into band = -94.3 meV (Boltzmann -94.6)
    Boltzmann n/true n = 1.013, 2(1 + far/near) = 2.000
  n = 1e+12 cm^-2: Fermi energy into band = -31.7 meV (Boltzmann -35.1)
    Boltzmann n/true n = 1.140, 2(1 + far/near) = 2.000
  n = 1e+13 cm^-2: Fermi energy into band = 64.4 meV (Boltzmann 24.4)
    Boltzmann n/true n = 4.702, 2(1 + far/near) = 2.000
MoS2 Fermi-energy shift if g = 2 is used: +16.46 meV
MoS2 Fermi-energy shift if g = 4 is used: -1.46 meV
nonparabolic bands, rough gap 1.8 eV: N1 rises by 2.9 %
  g_eff from nonparabolic MoS2 bands = 3.7809
MoS2 Q valleys: 6, rough mass 0.8 m0, rough splitting 70 meV
  Q edge 100 meV above K: adds 0.2488 to g_eff
  Q edge 200 meV above K: adds 0.0052 to g_eff
WSe2 Gamma valley, rough mass 3 m0, 500 meV below K: adds 6.6e-08
at 77 K: MoS2 g_eff = 3.273, WSe2 g_eff - 2 = 1.6e-30
at 400 K: MoS2 g_eff = 3.833, WSe2 g_eff - 2 = 3.2e-06
MoS2 at 300 K with splitting 15 meV: g_eff = 3.120
```
